Bend radius and throughput of a 6.7 nm beamline from readings at several ring energies

1. The problem

A resist exposure beamline takes light at a wavelength λ = 6.7 nm from a bending magnet of an electron ring. The ring runs at 2.0 GeV and can also be set to lower energies. At each energy the magnet field is rescaled so that the electrons keep the same orbit. Two parameters are sought: the bend radius R of the orbit in the magnet, and the throughput η, which is the fraction of the collected photons in the band that the detector at the resist position counts.

The following values were made for this exercise and rounded as data are. All signals refer to a stored current I = 0.1 A.

Electron energy E₁ = 2.0 GeV: S₁ = 3.57 × 10¹³ photons per second
Electron energy E₂ = 1.2 GeV: S₂ = 2.70 × 10¹³ photons per second
Electron energy E₃ = 1.6 GeV: S₃ = 3.29 × 10¹³ photons per second

Horizontal collection angle: θ = 0.005 rad
Relative bandwidth: b = Δω/ω = 0.01
Independent standard error of each signal, rounding included: s = 0.50 percent
Standard error of the energy scale, common to all energies: 0.10 percent
Standard error of the product Iθb, common to all signals: 2.0 percent

The first two signals determine R and η. The third is kept back as a test.

The premises are these. The electrons are ultrarelativistic, move on a circular arc, and radiate classically and independently of each other. The photon energy is far below the electron energy. All vertical angles are collected. The throughput η does not depend on polarization or on ring energy, and within the narrow band the spectrum and η are taken as constant. The wavelength is taken as free of error.

2. From the spectrum to the signal

Let γ = E/(mc²), with m the electron mass, and define the critical angular frequency by

ωc = 3γ³c/(2R).

This convention matters, because other definitions of ωc differ by a constant factor. Let W(ω) be the energy radiated by one electron per turn and per unit angular frequency, over positive ω and summed over all directions and both polarizations. One turn means a total bend of 2π at radius R. Schwinger's spectrum is

W(ω) = (e²/(4πε₀c)) √3 γ y J(y), with y = ω/ωc and J(y) = ∫ from y to ∞ of K₅⸝₃(x) dx.

Here K₅⸝₃ is the modified Bessel function of the second kind of order 5/3; other orders are written in the same way.

The prefactor can be checked through the total energy. Exchanging the order of integration gives

∫ from 0 to ∞ of y J(y) dy = ½ ∫ from 0 to ∞ of x² K₅⸝₃(x) dx = 8π/(9√3).

Multiplying by (e²/(4πε₀c)) √3 γωc gives e²γ⁴/(3ε₀R), which is Liénard's energy loss per turn for a speed close to c.

An electron that passes the magnet sweeps the angle θ, so the fraction θ/(2π) of W is collected. The stored current brings I/e electrons per second. Dividing the energy in the band, W b ω, by the photon energy ħω gives the signal

S = (I/e) (θ/(2π)) b η W/ħ.

With the fine-structure constant α = e²/(4πε₀ħc), this becomes

S = (I/e) (θ/(2π)) b η α √3 γ y J(y).   (1)

3. The limit without γ

For small y the integral J can be expanded with the Bessel recurrence

K₅⸝₃(x) = −2 dK₂⸝₃(x)/dx − K₁⸝₃(x).

Integrating from y to infinity gives

J(y) = 2K₂⸝₃(y) − ∫ from y to ∞ of K₁⸝₃(x) dx.

As y tends to zero, 2K₂⸝₃(y) approaches 2^(2/3) Γ(2/3) y^(−2/3), with a difference that vanishes. The remaining integral tends to π/√3. Hence

J(y) = 2^(2/3) Γ(2/3) y^(−2/3) − π/√3 + terms that vanish with y.   (2)

Now insert the leading term into W. The combination that appears is γ y^(1/3). Since

y = 2ωR/(3cγ³),

it follows that γ y^(1/3) = (2ωR/(3c))^(1/3). The factor γ cancels, and for ω far below ωc

W(ω) → (e²/(4πε₀c)) √3 2^(2/3) Γ(2/3) (2ωR/(3c))^(1/3).   (3)

This limit is independent of the electron energy when R and ω are held fixed. If instead the magnet field is held fixed, R grows in proportion to γ and the limit grows as γ^(1/3). The rescaling of the field in this exercise is what keeps R fixed.

Equation (3) also shows what the limit cannot tell. With ω = 2πc/λ, the signal in the limit is proportional to η (R/λ)^(1/3). A smaller R with a larger η gives the same signal, at every energy and wavelength in the limit if η is constant. The separate values of R and η must come from the departure from the limit.

4. The departure as a source of information

Define the ratio of the actual spectrum to its limit,

G(y) = y^(2/3) J(y) / (2^(2/3) Γ(2/3)).

From equation (2), for small y,

G(y) ≈ 1 − κ y^(2/3), with κ = π/(√3 · 2^(2/3) Γ(2/3)) = 0.8438.

Since y^(2/3) is proportional to 1/γ² at fixed R and λ, the signal plotted against 1/E² starts as a straight line. Its intercept at 1/E² = 0 is the energy-independent limit S∞, and its relative slope contains R. The full function G replaces this line where y is not small enough.

The ratio of the first two signals removes η, I, θ and b:

r = S₁/S₂ = G(y₁)/G(y₂), with y₂ = y₁ (E₁/E₂)³.   (4)

The single unknown is y₁. Once it is known,

R = 3λγ₁³y₁/(4π),   (5)

and equation (1) gives η.

5. Solving for the parameters

The data give r = 1.322. Inserting the two-term form of G into equation (4) leads to

1 − κy₁^(2/3) = r [1 − κ(E₁/E₂)² y₁^(2/3)],

and therefore to the first estimate

κ y₁^(2/3) = (r − 1)/(r(E₁/E₂)² − 1) = 0.1206.

This means y₁ = 0.05400 and, by equation (5), R = 5.179 m.

The estimate is refined with the full integral J. For this, and for the error analysis, the logarithmic slope of G is needed. Because dJ/dy = −K₅⸝₃(y),

L(y) = −d ln G/d ln y = y K₅⸝₃(y)/J(y) − 2/3.   (6)

Write L₁ and L₂ for the values at y₁ and y₂, and D = L₂ − L₁. A small change of ln y₁ changes ln r by D times that change. Newton's step is therefore

ln y₁(new) = ln y₁(old) + [ln r(data) − ln r(old)]/D,

where r(old) and D are calculated from the full J at the old y₁.

The first step gives R = 5.594 m and the second gives R = 5.580 m. At the second value the calculated ratio agrees with the measured ratio to better than one part in 10,000, so the iteration stops there.

The results are

y₁ = 0.05819
R = 5.58 m
η = 0.200
S∞ = S₁/G(y₁) = 4.09 × 10¹³ photons per second.

Two further quantities follow from R. The critical photon energy at E₁ is ħω/y₁ = 3180 eV. The magnet field at E₁ is E₁/(ecR) = 1.20 T.

The solution places the three readings as follows.

At E₁: y = 0.0582, G = 0.874
At E₃: y = 0.114, G = 0.804
At E₂: y = 0.269, G = 0.661
In the limit: y = 0, G = 1

At the nominal energy the signal thus lies 12.6 percent below the energy-independent limit.

6. How signal errors carry through

Let δ₁ and δ₂ be small relative errors of S₁ and S₂. At fixed λ and energies, y is proportional to R. In equation (1) the factor yJ(y) is proportional to y^(1/3)G(y), so

δ₁ = d ln η + (1/3 − L₁) d ln R
δ₂ = d ln η + (1/3 − L₂) d ln R.   (7)

Subtracting the second line from the first gives

d ln R = (δ₁ − δ₂)/D.

Putting this back into the first line gives

d ln η = (1 − q)δ₁ + qδ₂, with q = (1/3 − L₁)/D.

For the solution found above, L₁ = 0.0952, L₂ = 0.317, D = 0.222 and q = 1.07. With independent errors of equal standard size s, the relative standard errors are

for R: √2 s/D = 3.2 percent
for η: s √((1 − q)² + q²) = 0.54 percent.

The factor 1/D = 4.51 is the price of finding R from a departure. If both energies were moved far into the limit, L₁ and L₂ would both tend to zero, D would vanish, and the error of R would grow without bound.

The throughput is better determined than R for a reason visible in the second line of equation (7). The coefficient 1/3 − L₂ is 0.016, so S₂ hardly responds to R. The point where L = 1/3 is a stationary point of y^(1/3)G(y), and the reading at E₂ lies near it. That reading fixes η, and the reading at E₁ then fixes R.

The errors of R and η are correlated. Their correlation coefficient is

(1 − 2q)/(√2 √((1 − q)² + q²)) = −0.75.

The negative sign means that an overestimate of R tends to come with an underestimate of η. The correlation must be kept when the two are combined. For the limit signal, which is proportional to ηR^(1/3), equation (7) gives

d ln S∞ = d ln η + (1/3) d ln R = (1 + L₁/D)δ₁ − (L₁/D)δ₂.

Its relative standard error is 0.75 percent, smaller than that of R.

7. How common errors carry through

An error of Iθb multiplies both signals by the same factor. It cancels from r, leaves R unchanged, and passes in full into η with the opposite sign.

An error of the energy scale acts differently. Suppose that all the energies used are too high by the same small relative amount ε. The ratio E₁/E₂ is unchanged, so equation (4) gives the same y₁. Equation (5) then makes R too high by 3ε, since R is proportional to γ₁³. Equation (1) contains γ₁ once at fixed y₁, so η comes out too low by ε. In the product ηR^(1/3) the two errors cancel to first order:

−ε + (1/3)(3ε) = 0.

This is the energy independence of the limit, seen from the side of the inverse problem. The quantity that the limit determines does not need the energy scale.

Adding the independent contributions in quadrature gives the final relative standard errors:

for R: √((√2 s/D)² + (3 × energy-scale error)²) = 3.2 percent
for η: 2.1 percent, from the signals, the energy scale and Iθb.

In absolute terms,

R = 5.58 m with a standard error of 0.18 m
η = 0.200 with a standard error of 0.0041.

8. Test with the third reading

The model predicts the signal at E₃ as

S₃(model) = S₁ G(y₃)/G(y₁), with y₃ = y₁(E₁/E₃)³.

The prediction is 3.286 × 10¹³ photons per second, and the reading is 3.29 × 10¹³. To judge the difference, the error of the prediction is needed. Let L₃ = L(y₃) and p = (L₃ − L₁)/D. Then

d ln S₃(model) = δ₁ − (L₃ − L₁) d ln R = (1 − p)δ₁ + pδ₂.

The reading S₃ has its own independent error s. The relative standard error of the difference is therefore

s √(1 + (1 − p)² + p²) = 0.63 percent.

The observed difference is 0.12 percent of the prediction, which is within this standard error. The third reading is consistent with the premises. It does not test Iθb or a common energy-scale error, because both cancel from the prediction.

9. What the limit alone would have given

Suppose that η were known from a separate calibration and that R were calculated from S₁ with equation (3) in place of the full spectrum. The limit sets S₁ proportional to R^(1/3), whereas the full expression contains R^(1/3)G(y₁). The inferred radius would be

R(limit) = R G(y₁)³ = 3.72 m.

A shortfall of 12.6 percent in the signal thus becomes a shortfall of 33.3 percent in the radius, because the cube root is inverted. The limit is used safely in this problem as the intercept S∞, while the departure G(y) carries the separate information on R.